# Energy gained by joining dangling orbitals and half-filled metallic chains: a program that tests the result

```python
# RESULT UNDER TEST (independent electrons, half filling, zero temperature):
# joining two lone orbitals by a hopping "link" gains 2*link, while joining
# two semi-infinite chains of internal hopping t gains
#   (4 t/pi) * ((x + 1/x) * atan(x) - 1),  x = link/t,
# which is (8/(3 pi)) * link**2 / t for a weak link.
# Gain = energy of separated halves minus energy of joined system, both spins.
# Energies in eV. N = sites in each half. s = size of end Green function at i*omega.
import numpy as np
import sympy as sp
from itertools import combinations
from scipy import constants, sparse
from scipy.integrate import quad, dblquad
from scipy.linalg import eigvalsh_tridiagonal
from scipy.sparse.linalg import eigsh

t, link = 2.0, 0.1
bond_side_nm = 0.25
repulsion = 1.0
sheet_hop = 0.05
k_B = constants.k / constants.e


def levels(N, t, link):
    off = np.full(2 * N - 1, -t)
    off[N - 1] = -link
    return eigvalsh_tridiagonal(np.zeros(2 * N), off, lapack_driver="sterf")


def finite_gain(N, t, link):
    return 2 * (levels(N, t, 0.0)[:N].sum() - levels(N, t, link)[:N].sum())


def extrapolated_gain(t, link, N=400):
    # removes the leading 1/N correction of even chains
    return 2 * finite_gain(2 * N, t, link) - finite_gain(N, t, link)


def closed_gain(t, link):
    x = link / t
    return 4 * t / np.pi * ((x + 1 / x) * np.arctan(x) - 1)


def end_s(omega, t):
    return 2 / (omega + np.sqrt(omega**2 + 4 * t**2))


def thermal_gain(t, link, kT, terms=1000000):
    omega = (2 * np.arange(terms) + 1) * np.pi * kT
    tail = 2 / np.pi * link**2 / (2 * np.pi * kT * terms)
    return 4 * kT * np.log1p((link * end_s(omega, t))**2).sum() + tail


def finite_thermal_gain(N, t, link, kT):
    def grand(e):
        return -2 * kT * np.logaddexp(0, -e / kT).sum()
    return grand(levels(N, t, 0.0)) - grand(levels(N, t, link))


def hubbard_ground(bonds, U):
    # exact ground energy of an open half-filled chain with zero total S_z
    L = len(bonds) + 1
    states = list(combinations(range(L), L // 2))
    index = {c: i for i, c in enumerate(states)}
    M = len(states)
    hop = sparse.lil_matrix((M, M))
    occ = np.zeros((M, L))
    for a, c in enumerate(states):
        occ[a, list(c)] = 1
        for i, strength in enumerate(bonds):
            if i in c and i + 1 not in c:
                b = index[tuple(sorted((set(c) - {i}) | {i + 1}))]
                hop[a, b] = hop[b, a] = -strength
    hop = hop.tocsr()
    one = sparse.identity(M, format="csr")
    H = (sparse.kron(hop, one) + sparse.kron(one, hop)
         + sparse.diags(U * (occ @ occ.T).ravel())).tocsr()
    if M * M < 50:
        return np.linalg.eigvalsh(H.toarray())[0]
    return eigsh(H, k=1, which="SA", v0=np.ones(M * M),
                 return_eigenvectors=False)[0]


# --- lone pair, and chains from direct diagonalization ---
pair = finite_gain(1, t, link)
assert abs(pair - 2 * link) < 1e-12
for x in (0.05, 0.3, 1.0, 5.0):
    direct = extrapolated_gain(t, x * t)
    assert abs(direct / closed_gain(t, x * t) - 1) < 1e-3
assert abs(closed_gain(t, t) - (2 * t - 4 * t / np.pi)) < 1e-12
chain_direct = extrapolated_gain(t, link)
chain = closed_gain(t, link)
quadratic = 8 / (3 * np.pi) * link**2 / t
slope_pair = np.log2(pair / finite_gain(1, t, link / 2))
slope_chain = np.log2(chain_direct / extrapolated_gain(t, link / 2))
assert abs(slope_pair - 1) < 1e-9 and abs(slope_chain - 2) < 0.01

# --- end Green function against a long finite chain ---
n_long, w_test = 300, 0.3
H_long = -t * (np.eye(n_long, k=1) + np.eye(n_long, k=-1))
first = np.zeros(n_long, complex)
first[0] = 1
g_end = np.linalg.solve(1j * w_test * np.eye(n_long) - H_long, first)[0]
assert abs(g_end + 1j * end_s(w_test, t)) < 1e-8

# --- frequency integral, second-order double integral, series ---
integral = quad(lambda w: 2 / np.pi * np.log1p((link * end_s(w, t))**2),
                0, np.inf, epsabs=1e-12, limit=300)[0]
assert abs(integral / chain - 1) < 1e-6
# energies written as 2 t sin(angle), so that end density * d(energy) is smooth
double = dblquad(lambda a, b: (2 / np.pi * np.cos(a) * np.cos(b))**2
                 / (2 * t * (np.sin(a) + np.sin(b))),
                 0, np.pi / 2, 0, np.pi / 2, epsabs=1e-8)[0]
assert abs(4 * link**2 * double / quadratic - 1) < 1e-5
X = sp.symbols("X", positive=True)
poly = sp.expand((X + 1 / X) * sp.series(sp.atan(X), X, 0, 7).removeO() - 1)
assert poly.coeff(X, 0) == 0 and poly.coeff(X, 2) == sp.Rational(2, 3)
assert sp.simplify(poly.coeff(X, 4) / poly.coeff(X, 2)) == -sp.Rational(1, 5)

# --- every level pair splits linearly; only a half-filled pair gains at first order ---
N_odd, tiny = 9, 1e-3
k = np.arange(1, N_odd + 1)
weight = 2 / (N_odd + 1) * np.sin(k * np.pi / (N_odd + 1))**2
split = np.diff(levels(N_odd, t, tiny).reshape(N_odd, 2), axis=1)[:, 0]
assert np.allclose(split, 2 * tiny * weight, rtol=1e-4)
assert abs(finite_gain(N_odd, t, tiny) / (4 * tiny / (N_odd + 1)) - 1) < 0.01
assert abs(finite_gain(10, t, 2 * tiny) / finite_gain(10, t, tiny) - 4) < 0.01
crossing = 3 * np.pi * t / (2 * link)

# --- temperature ---
kT_use, kT_anneal = k_B * 300, k_B * 600
for kT in (kT_use, kT_anneal):
    cosh_law = 4 * kT * np.log(np.cosh(link / (2 * kT)))
    assert abs(thermal_gain(0.0, link, kT) / cosh_law - 1) < 1e-6
    assert abs(finite_thermal_gain(1, t, link, kT) / cosh_law - 1) < 1e-9
    assert abs(finite_thermal_gain(800, t, link, kT)
               / thermal_gain(t, link, kT) - 1) < 1e-5

# --- on-site repulsion ---
pair_U = hubbard_ground([0.0], repulsion) - hubbard_ground([link], repulsion)
assert abs(pair_U - (np.sqrt(repulsion**2 / 4 + 4 * link**2)
                     - repulsion / 2)) < 1e-10
pair_U_small = -hubbard_ground([0.01], repulsion)
assert abs(pair_U_small / (4 * 0.01**2 / repulsion) - 1) < 0.01
cut, joined = [t] * 3 + [0.0] + [t] * 3, [t] * 3 + [link] + [t] * 3
cluster_0 = hubbard_ground(cut, 0.0) - hubbard_ground(joined, 0.0)
cluster_U = hubbard_ground(cut, repulsion) - hubbard_ground(joined, repulsion)
assert abs(cluster_0 - finite_gain(4, t, link)) < 1e-8

# --- lateral hopping in the metal: simple cubic slabs, lateral hopping = t ---
kx = (np.arange(300) + 0.5) * np.pi / 300
ky = (np.arange(301) + 0.5) * np.pi / 301
cos_sum = (np.cos(kx)[:, None] + np.cos(ky)[None, :]).ravel()
lateral_factor = np.mean(np.clip(1 - cos_sum**2, 0, None)**1.5)


def slab_energy(e, shift):
    filled = np.searchsorted(e, -shift)
    prefix = np.concatenate(([0.0], np.cumsum(e)))
    return 2 * np.mean(prefix[filled] + filled * shift)


shift = 2 * t * cos_sum
slab = slab_energy(levels(400, t, 0.0), shift) \
    - slab_energy(levels(400, t, link), shift)
# 2 percent: finite slab thickness and finite lateral grid
assert abs(slab / (quadratic * lateral_factor) - 1) < 0.02

# --- lateral hopping between dangling orbitals: two joined sheets ---
def sheet_gain(energies):
    return np.mean(2 * np.clip(link - np.abs(energies), 0, None))


L = 12
ring = -sheet_hop * (np.roll(np.eye(L), 1, 0) + np.roll(np.eye(L), -1, 0))
sheet = np.kron(ring, np.eye(L)) + np.kron(np.eye(L), ring)
bilayer = np.kron(np.eye(2), sheet) \
    - link * np.kron(np.array([[0, 1], [1, 0]]), np.eye(L * L))
e_sheet, e_bi = np.linalg.eigvalsh(sheet), np.linalg.eigvalsh(bilayer)
real_space = (4 * np.minimum(e_sheet, 0).sum()
              - 2 * np.minimum(e_bi, 0).sum()) / L**2
q = 2 * np.pi * np.arange(L) / L
e_q = -2 * sheet_hop * (np.cos(q)[:, None] + np.cos(q)[None, :])
assert abs(real_space - sheet_gain(e_q)) < 1e-10
sheet_value = sheet_gain(2 * sheet_hop * cos_sum)

to_J_m2 = constants.e / (bond_side_nm * 1e-9)**2

print(f"chain hopping t = {t:.2f} eV, band width 4t = {4*t:.1f} eV")
print(f"link hopping t' = {link:.2f} eV, t'/t = {link/t:.3f}")
print(f"area per bond = {bond_side_nm**2:.4f} nm^2")
print(f"1 eV per bond = {to_J_m2:.4f} J/m^2")
print("-- main results, zero temperature --")
print(f"lone pair gain = {pair:.4f} eV = {pair*to_J_m2:.4f} J/m^2")
print(f"chain gain, closed form = {chain:.6f} eV = {chain*to_J_m2:.5f} J/m^2")
print(f"chain gain, diagonalization = {chain_direct:.6f} eV")
print(f"chain gain, quadratic law = {quadratic:.6f} eV")
print(f"coefficient 8/(3 pi) = {8/(3*np.pi):.5f}")
print(f"ratio pair/chain = {pair/chain:.2f}")
print("-- link halved from 0.10 to 0.05 eV --")
print(f"pair gain at half link = {finite_gain(1, t, link/2):.4f} eV")
print(f"chain gain at half link = {closed_gain(t, link/2):.6f} eV")
print(f"exponent, pair = {slope_pair:.4f}; chain = {slope_chain:.4f}")
print("-- stronger links: closed form, quadratic law, 2t' (eV) --")
for x in (0.3, 1.0, 5.0):
    print(f"t'/t = {x:.1f}: {closed_gain(t, x*t):.4f}, "
          f"{8/(3*np.pi)*x*x*t:.4f}, {2*x*t:.4f}")
print("-- finite chains, N sites per half, t' = 0.10 eV --")
for N in (9, 10, 99, 100, 999, 1000):
    print(f"N = {N}: gain = {finite_gain(N, t, link):.6f} eV")
print(f"linear = quadratic gain at N+1 = {crossing:.1f}")
print("-- temperature (free-energy gain) --")
for T, kT in ((300, kT_use), (600, kT_anneal)):
    print(f"{T} K: kT = {kT:.5f} eV, pair = {thermal_gain(0.0, link, kT):.4f} eV")
    hot = thermal_gain(t, link, kT)
    print(f"{T} K: chain = {hot:.6f} eV, relative change = {hot/chain-1:.1e}")
print(f"-- repulsion U = {repulsion:.1f} eV --")
print(f"pair gain = {pair_U:.4f} eV; 4t'^2/U = {4*link**2/repulsion:.4f} eV")
print(f"two 4-site chains, U = 0: gain = {cluster_0:.6f} eV")
print(f"two 4-site chains, with U: gain = {cluster_U:.6f} eV")
print(f"cluster ratio with U / without U = {cluster_U/cluster_0:.4f}")
print("-- lateral hopping --")
print(f"cubic metal: factor on quadratic gain = {lateral_factor:.4f}")
print(f"cubic metal: gain = {quadratic*lateral_factor:.6f} eV per bond")
print(f"cubic metal: gain = {quadratic*lateral_factor*to_J_m2:.5f} J/m^2")
print(f"cubic metal, slab diagonalization = {slab:.6f} eV per bond")
print(f"dangling sheet, lateral hopping = {sheet_hop:.2f} eV")
print(f"dangling sheet: gain = {sheet_value:.4f} eV per bond")
print("done: every assertion held")
```

Printed output:

```
chain hopping t = 2.00 eV, band width 4t = 8.0 eV
link hopping t' = 0.10 eV, t'/t = 0.050
area per bond = 0.0625 nm^2
1 eV per bond = 2.5635 J/m^2
-- main results, zero temperature --
lone pair gain = 0.2000 eV = 0.5127 J/m^2
chain gain, closed form = 0.004242 eV = 0.01087 J/m^2
chain gain, diagonalization = 0.004242 eV
chain gain, quadratic law = 0.004244 eV
coefficient 8/(3 pi) = 0.84883
ratio pair/chain = 47.15
-- link halved from 0.10 to 0.05 eV --
pair gain at half link = 0.1000 eV
chain gain at half link = 0.001061 eV
exponent, pair = 1.0000; chain = 1.9995
-- stronger links: closed form, quadratic law, 2t' (eV) --
t'/t = 0.3: 0.1501, 0.1528, 1.2000
t'/t = 1.0: 1.4535, 1.6977, 4.0000
t'/t = 5.0: 15.6397, 42.4413, 20.0000
-- finite chains, N sites per half, t' = 0.10 eV --
N = 9: gain = 0.043492 eV
N = 10: gain = 0.003702 eV
N = 99: gain = 0.008174 eV
N = 100: gain = 0.004180 eV
N = 999: gain = 0.004635 eV
N = 1000: gain = 0.004236 eV
linear = quadratic gain at N+1 = 94.2
-- temperature (free-energy gain) --
300 K: kT = 0.02585 eV, pair = 0.1305 eV
300 K: chain = 0.004241 eV, relative change = -2.1e-04
600 K: kT = 0.05170 eV, pair = 0.0846 eV
600 K: chain = 0.004239 eV, relative change = -8.2e-04
-- repulsion U = 1.0 eV --
pair gain = 0.0385 eV; 4t'^2/U = 0.0400 eV
two 4-site chains, U = 0: gain = 0.003130 eV
two 4-site chains, with U: gain = 0.003053 eV
cluster ratio with U / without U = 0.9755
-- lateral hopping --
cubic metal: factor on quadratic gain = 0.4227
cubic metal: gain = 0.001794 eV per bond
cubic metal: gain = 0.00460 J/m^2
cubic metal, slab diagonalization = 0.001794 eV per bond
dangling sheet, lateral hopping = 0.05 eV
dangling sheet: gain = 0.0729 eV per bond
done: every assertion held
```
